Dear colleague,

The mean number of wafers in a line with scrap is the start rate times a sum of step times, each weighted by the fraction of wafers that reach the step. I derive this twice, once by counting along a single production record and once from a balance equation for an ensemble of lines. I then set out what each route assumes, and evaluate the result for a copper interconnect loop that scraps wafers after polishing.

\section*{Conventions and result}

The line consists of steps $j=1,\dots,n$, visited in that order. Wafers are started into step 1 at the mean rate $r$, and none is inserted further down. A wafer belongs to step $j$ from the instant it enters until the instant it is passed on or removed as scrap. Transport, queueing, processing, inspection and holds are all assigned to steps, so that each wafer in the line belongs to one step at a time. A second visit to the same tool counts as a new step. I treat the good output as entry into a fictitious step $n+1$, which lies outside the line.

Let $T_j$ be the mean stay at step $j$, averaged over all wafers that enter it, including those that it scraps. Let $y_j>0$ be the fraction of those entrants that it passes on. The survival fraction up to entry of a step is defined by
\begin{equation}
P_1=1,\qquad P_{j+1}=y_jP_j .
\label{eq:P}
\end{equation}
The mean work in process $L$, meaning the mean number of wafers in the line, and the rate $G$ of good output are then
\begin{equation}
L=r\sum_{j=1}^{n}P_jT_j ,\qquad G=rP_{n+1}.
\label{eq:main}
\end{equation}
The weight $P_j$ excludes the yield of step $j$ itself, because a wafer scrapped there has occupied that step. The final survival fraction $P_{n+1}$ includes the yield of the last step.

\section*{First route: counting along one record}

Take one history of the line, empty before $t=0$. Let $E_j(t)$ be the number of wafers that have entered step $j$ up to and including time $t$, finite for finite $t$. At a given step, number the entrants $i=1,2,\dots$ in order of entry, breaking ties in any way. Wafer $i$ enters at $t_i$ and stays for a finite time $\tau_i$. Its mark $\chi_i$ is 1 if it is passed on and 0 if it is scrapped. I suppress the step index on these three quantities. The premises are that the limits
\begin{equation}
\lim_{t\to\infty}\frac{E_1(t)}{t}=r,\qquad
\lim_{M\to\infty}\frac1M\sum_{i=1}^{M}\tau_i=T_j,\qquad
\lim_{M\to\infty}\frac1M\sum_{i=1}^{M}\chi_i=y_j
\label{eq:limits}
\end{equation}
exist and are finite, the last two at each step, with $r>0$ and $y_j>0$.

The proof is an induction along the line. Suppose that $E_j(t)/t$ tends to a finite positive limit $\lambda_j$, as it does for $j=1$ with $\lambda_1=r$. We need the mean occupation of step $j$ and the entry rate of step $j+1$.

Wafer $i$ adds one to the occupation $N_j(t)$ during the interval $t_i\le t<t_i+\tau_i$. The area under the occupation curve can therefore be summed wafer by wafer:
\begin{equation}
\int_0^t N_j(t')\,dt'=\sum_{i=1}^{E_j(t)}\min(\tau_i,\;t-t_i).
\label{eq:area}
\end{equation}
A wafer that has left contributes its whole stay, and a wafer still present contributes part of it. We must show that the unfinished stays do not affect the long-time average.

Write $\bar\tau_i$ for the mean of the first $i$ stays. Since $\bar\tau_i$ converges to the finite value $T_j$,
\begin{equation}
\frac{\tau_i}{i}=\bar\tau_i-\frac{i-1}{i}\,\bar\tau_{i-1}\longrightarrow 0 .
\end{equation}
The entry times grow without bound, and $i\le E_j(t_i)$. Hence $i/t_i\le E_j(t_i)/t_i$, which tends to $\lambda_j$, and the product $\tau_i/t_i=(\tau_i/i)(i/t_i)$ tends to zero.

Choose any $\epsilon>0$. There is then an index $K$ such that $\tau_i\le\epsilon t_i$ for all $i>K$. Such a wafer has left by time $t$ if it entered by $t_\epsilon=t/(1+\epsilon)$. The first $K$ wafers have also left once $t$ is large enough, because their stays are finite. For large $t$, then, every wafer that entered by $t_\epsilon$ contributes its whole stay to Eq.~\eqref{eq:area}, and
\begin{equation}
\sum_{i=1}^{E_j(t_\epsilon)}\tau_i\;\le\;\int_0^tN_j(t')\,dt'\;\le\;\sum_{i=1}^{E_j(t)}\tau_i .
\label{eq:squeeze}
\end{equation}
Divide by $t$. The upper bound becomes $E_j(t)/t$ times the mean of the first $E_j(t)$ stays, and tends to $\lambda_jT_j$. The lower bound has the same form at $t_\epsilon$, multiplied by $t_\epsilon/t$, and tends to $\lambda_jT_j/(1+\epsilon)$. As $\epsilon$ is arbitrary, the time average exists and equals
\begin{equation}
L_j=\lim_{t\to\infty}\frac1t\int_0^tN_j(t')\,dt'=\lambda_jT_j .
\label{eq:step}
\end{equation}

The same two groups of wafers bound the number passed on. A wafer that has reached step $j+1$ by time $t$ has entered step $j$ by then and carries the mark 1. Conversely, for large $t$, each wafer with mark 1 that entered step $j$ by $t_\epsilon$ has reached step $j+1$ by $t$. Thus
\begin{equation}
\sum_{i=1}^{E_j(t_\epsilon)}\chi_i\;\le\;E_{j+1}(t)\;\le\;\sum_{i=1}^{E_j(t)}\chi_i .
\end{equation}
Dividing by $t$, letting $t\to\infty$ and then letting $\epsilon\to0$ gives $\lambda_{j+1}=y_j\lambda_j$. This rate is finite and positive, which completes the induction.

With Eq.~\eqref{eq:P} we have $\lambda_j=rP_j$, so $P_j$ is the limiting ratio of entries into step $j$ to starts. Adding Eq.~\eqref{eq:step} over the $n$ steps gives $L=r\sum_jP_jT_j$. The entry rate of the fictitious step is $G=\lambda_{n+1}=rP_{n+1}$. This is Eq.~\eqref{eq:main}.

\section*{Second route: a balance equation in age}

Now take an ensemble of lines and use expectation values at one instant. Call the time since a wafer entered its present step its age $a$. Let $\rho_j(a,t)\,da$ be the expected number of wafers in step $j$ with ages between $a$ and $a+da$.

Two hazards describe departure. Out of that age interval, an expected number $\mu_j(a)\rho_j\,da$ per unit time is passed on, and $\sigma_j(a)\rho_j\,da$ per unit time is scrapped. These hazards are averages over the wafers of that age, whatever their histories and places in a queue. I assume that they are continuous in $a$ and independent of $t$. I also assume that each entrant leaves with probability one, after a stay of finite mean.

During a time $dt$, a wafer that remains grows older by $dt$, while the fraction $(\mu_j+\sigma_j)\,dt$ of its age group leaves. Expanding this balance to first order in $dt$ gives
\begin{equation}
\frac{\partial\rho_j}{\partial t}+\frac{\partial\rho_j}{\partial a}
=-\bigl[\mu_j(a)+\sigma_j(a)\bigr]\rho_j .
\label{eq:pde}
\end{equation}
Age advances at unit speed, so the density at zero age equals the entry flux. The steps are coupled by the boundary conditions
\begin{equation}
\rho_1(0,t)=r,\qquad
\rho_{j+1}(0,t)=\int_0^\infty\mu_j(a)\,\rho_j(a,t)\,da .
\label{eq:bc}
\end{equation}

Along a characteristic, on which $t-a$ is constant, Eq.~\eqref{eq:pde} is an ordinary linear differential equation. For a line that has run since the remote past, its solution is
\begin{equation}
\rho_j(a,t)=\rho_j(0,t-a)\,S_j(a),\qquad
S_j(a)=\exp\Bigl\{-\int_0^a\bigl[\mu_j(u)+\sigma_j(u)\bigr]du\Bigr\}.
\label{eq:char}
\end{equation}
A characteristic follows the wafers that entered at one instant. Therefore $S_j(a)$ is the probability that an entrant is still in the step at age $a$. The probability density of its stay is $-S_j'=(\mu_j+\sigma_j)S_j$, of which the part $\mu_jS_j$ belongs to wafers passed on. The yield and the mean stay are accordingly
\begin{equation}
y_j=\int_0^\infty\mu_jS_j\,da,\qquad
T_j=-\int_0^\infty a\,S_j'\,da=\int_0^\infty S_j\,da .
\label{eq:moments}
\end{equation}
The last equality is an integration by parts. Its boundary term vanishes because $aS_j(a)\le-\int_a^\infty uS_j'(u)\,du$, and the right side is the tail of a convergent integral.

Let the ensemble be stationary, so that $\rho_j$ does not depend on $t$. Equation~\eqref{eq:char} reduces to $\rho_j(a)=\rho_j(0)S_j(a)$. Inserting this into Eq.~\eqref{eq:bc} and using the first integral in Eq.~\eqref{eq:moments} gives $\rho_{j+1}(0)=y_j\rho_j(0)$. Starting from $\rho_1(0)=r$, we obtain the age profile of the whole line,
\begin{equation}
\rho_j(a)=rP_jS_j(a).
\label{eq:profile}
\end{equation}
The expected number of wafers is the integral over all ages, summed over the steps. The good output is the flux passed on by the last step:
\begin{equation}
L=\sum_{j=1}^n\int_0^\infty\rho_j\,da=r\sum_{j=1}^nP_jT_j,\qquad
G=\int_0^\infty\mu_n\rho_n\,da=rP_ny_n=rP_{n+1}.
\end{equation}
This is again Eq.~\eqref{eq:main}, obtained without a time average.

The profile also gives the mean age of the wafers present at a step. If the stay has a finite second moment $\langle\tau^2\rangle_j$, another integration by parts yields
\begin{equation}
\bar a_j=\frac{\int_0^\infty aS_j\,da}{\int_0^\infty S_j\,da}
=\frac{\langle\tau^2\rangle_j}{2T_j}.
\label{eq:age}
\end{equation}
This mean age exceeds $T_j$ when the standard deviation of the stay exceeds its mean, and falls below $T_j$ in the opposite case.

\section*{What each route assumes}

Both routes use conservation of wafers, a fixed order of steps and finite mean stays. Both require that the count $L$ and the stays $T_j$ have the same boundaries: a rejected wafer that is still counted as work in process must still be accumulating time. Neither requires that yields at different steps be statistically independent, since each $y_j$ is conditional on entry. Neither requires that a wafer's stay be independent of its fate. The $T_j$ and $y_j$ enter as values at the start rate considered, so proportionality of $L$ to $r$ follows under the further premise that they stay fixed when $r$ changes.

The first route assumes an initially empty line and the limits in Eq.~\eqref{eq:limits}. It uses no probabilities, and it admits batch starts, overtaking and fixed schedules. Its $L$ is a long-time average over one record. For a finite record that ends with the step empty, Eq.~\eqref{eq:area} already equates the mean occupation to the entry rate times the mean stay, with no limit taken.

As an example, assume a two-step model line that starts one wafer on each whole hour. Every fourth wafer is scrapped after 7 hours in step 1. The others spend 3 hours in step 1 and 2 hours in step 2. Once the line has filled, a direct count over four successive hours, beginning with the start of the first of three good wafers, finds 6, 6, 5 and 5 wafers. Their mean is 5.5. Equation~\eqref{eq:main}, with $P_2=3/4$ and $T_1$ equal to 4 hours, also gives 5.5. This schedule has neither a stationary age density nor continuous hazards, so it meets the premises of the first route and violates those of the second.

The second route assumes a stationary ensemble with an age density and with hazards that do not depend on clock time. Its $L$ is an expectation at one instant. In return for these premises it supplies the age profile, Eq.~\eqref{eq:profile}. It makes no assumption that a single record samples the whole ensemble.

To see the difference, assume a one-step model without scrap, with Poisson starts and independent, exponentially distributed stays. With probability 1/2 the line runs permanently at a rate $r_A$ of 1 wafer per hour with a mean stay $T_A$ of 2 hours. Otherwise it runs at a rate $r_B$ of 3 wafers per hour with a mean stay $T_B$ of 6 hours. The first route gives a time average of 2 or 18 wafers, according to the record. For the ensemble,
\begin{equation}
\rho(a)=\tfrac12\bigl(r_Ae^{-a/T_A}+r_Be^{-a/T_B}\bigr),\qquad
r=\frac{r_A+r_B}{2},\qquad
T=\frac{r_AT_A+r_BT_B}{r_A+r_B}.
\end{equation}
The second route gives $L=rT$, or 10 wafers, which equals neither time average. Each result is correct for its own kind of average. The two values of $L$ coincide when the limits in Eq.~\eqref{eq:limits} equal the corresponding ensemble quantities. 

\section*{The copper loop}

Consider a model loop that builds $m$ copper levels, with $m$ equal to 6 and a start rate $r$ of 20 wafers per hour. All its step times and yields are assumed parameters, and the results belong to this model. Each level has seven steps. The assumed mean times are 3 hours for dielectric deposition, 6 for lithography, 5 for etching and cleaning, 3 for barrier and seed deposition, 4 for plating and annealing, 5 for polishing with inspection, and 2 for cap deposition.

A wafer passes the inspection after polishing with an assumed probability $y$ of 0.97, independently of its history and its step times. No other step scraps wafers. A rejected wafer remains in the polishing step on hold, for an assumed mean time $H$ of 48 hours, and is then removed. Write $\theta$ for the mean time of polishing with inspection, $U$ for the sum of the first six times without the hold, and $V$ for the cap time. Then $U$ is 26 hours, and the mean stay of all entrants to the polishing step is
\begin{equation}
T_{\rm pol}=\theta+(1-y)H ,
\label{eq:pol}
\end{equation}
or 6.44 hours.

At level $k$ the first six steps have the survival fraction $y^{k-1}$, and the cap step has $y^k$. Equation~\eqref{eq:main} becomes a geometric sum:
\begin{equation}
L=rQ\,\bigl[U+(1-y)H+yV\bigr],\qquad
Q=\sum_{k=1}^my^{k-1}=\frac{1-y^m}{1-y},\qquad
G=ry^m .
\label{eq:loop}
\end{equation}
The final survival fraction is 0.833. The good output is 16.7 wafers per hour, and the scrap rate $r-G$ is 3.34 wafers per hour. The loop holds 3272 wafers on average, of which 588 are in the first level and 505 in the last. The holds account for $rH(1-y^m)$, or 160 wafers. You would miss this number by inserting the polishing time of the good wafers in place of $T_{\rm pol}$.

Sorting the wafers by fate checks the sum. A good wafer has the mean cycle time $C_{\rm g}=m(U+V)$, which is 168 hours. A started wafer is scrapped at level $k$ with probability $(1-y)y^{k-1}$, after completing $k-1$ levels. The mean residence time $C_{\rm s}$ of scrapped wafers therefore satisfies
\begin{equation}
(1-y^m)\,C_{\rm s}=\sum_{k=1}^m(1-y)y^{k-1}\bigl[(k-1)(U+V)+U+H\bigr],
\end{equation}
which gives 141.5 hours. Collecting equal powers of $y$ shows that $my^m+\sum_{k=1}^m(k-1)(1-y)y^{k-1}=yQ$. The mean residence time per started wafer is thus $yQ(U+V)+(1-y)Q(U+H)$, which equals $L/r$ from Eq.~\eqref{eq:loop}. Hence
\begin{equation}
L=GC_{\rm g}+(r-G)\,C_{\rm s}.
\label{eq:fate}
\end{equation}

The product $GC_{\rm g}$, here 2799 wafers, counts the wafers that will finish. It omits the 473 wafers that are in the loop and will be scrapped. For the same reason the ratio $L/G$, here 196 hours, exceeds the cycle time of good wafers. The product $rC_{\rm g}$, here 3360 wafers, overestimates $L$ for these parameters. It is no general upper bound, because Eq.~\eqref{eq:fate} gives $L-rC_{\rm g}=(r-G)(C_{\rm s}-C_{\rm g})$. With the other parameters fixed, this difference becomes positive when the mean hold exceeds 74.5 hours.

For the ages at the polishing step, assume in addition that the polishing time and the hold are independent and exponentially distributed, with $H\ne\theta$. An entrant is still being polished or inspected at age $a$ with probability $e^{-a/\theta}$. It is on hold if it was rejected at some age $u<a$ and has not yet been removed, which has probability $(1-y)\int_0^a\theta^{-1}e^{-u/\theta}e^{-(a-u)/H}du$. Adding the two gives
\begin{equation}
S_{\rm pol}(a)=e^{-a/\theta}+\frac{(1-y)H}{H-\theta}\bigl(e^{-a/H}-e^{-a/\theta}\bigr).
\end{equation}
Its integral over all ages reproduces Eq.~\eqref{eq:pol}, and Eq.~\eqref{eq:age} gives
\begin{equation}
\bar a_{\rm pol}=\frac{\theta^2+(1-y)H(H+\theta)}{\theta+(1-y)H}.
\end{equation}
Your records of this model step would therefore offer three different times: 5 hours for the mean stay of wafers passed on, 6.44 hours for the mean stay of all entrants, and 15.7 hours for the mean age of the wafers present. The second is the one that belongs in Eq.~\eqref{eq:main}.

With best regards